# Superexchange and three-site hopping from the Hubbard model at strong coupling

## What symmetry fixes

Consider two neighbouring sites with one electron each, a hopping amplitude $t$ and an energy cost $U\gg t$ for putting both electrons on one site. A single hop leaves the low-energy space, so the first possible energy shift needs a hop out and a hop back. It is a number times $t^2/U$. Spin rotation symmetry allows two independent operators for a pair of spins $\tfrac12$, the projectors on the singlet and on the triplet. In the triplet state with both spins up, the Pauli principle forbids the hop. By rotation symmetry the whole triplet is therefore unshifted, and the shift must have the form

$$-C\,\frac{t^2}{U}\left(\frac14-\mathbf S_1\cdot\mathbf S_2\right),$$

where the bracket is the singlet projector. What remains is to find $C$, and to find what else appears at the same order when some sites are empty. The theorem gives $C=4$ and an additional hopping process over three sites.

## Model and theorem

Take a finite set of $N_s$ sites joined by bonds $\langle ij\rangle$, with real $t$ and $U>0$:

$$H=T+UD,\qquad T=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right),\qquad D=\sum_i n_{i\uparrow}n_{i\downarrow}.$$

Spins are in units of $\hbar$: $S^z_i=\tfrac12(n_{i\uparrow}-n_{i\downarrow})$, $S^+_i=c^\dagger_{i\uparrow}c_{i\downarrow}$, $S_i^-=(S_i^+)^\dagger$. Also $n_i=n_{i\uparrow}+n_{i\downarrow}$, and $-\sigma$ is the spin opposite to $\sigma$. $P$ projects on the states with $D=0$. The electron number $N$ is at most $N_s$, so that such states exist.

**Theorem.** On a fixed cluster, as $t/U\to0$, there is a unitary transformation after which the $D=0$ block of $H$ is $H_{\rm eff}+O(t^3/U^2)$, with

$$H_{\rm eff}=P\left[T+J\sum_{\langle ij\rangle}\left(\mathbf S_i\cdot\mathbf S_j-\frac{n_in_j}{4}\right)+H_3\right]P,\qquad J=\frac{4t^2}{U},$$

$$H_3=-\frac J4\sum_i\sum_{j\neq k}\sum_\sigma\left[c^\dagger_{k\sigma}c_{j\sigma}n_{i,-\sigma}-c^\dagger_{k\sigma}c_{j,-\sigma}c^\dagger_{i,-\sigma}c_{i\sigma}\right].$$

Here $j$ and $k$ are neighbours of $i$, and the pair $(j,k)$ is ordered. The transformed $H$ couples this block to the others by terms of order $t^3/U^2$ at most. At half filling, $N=N_s$, both $PTP$ and $PH_3P$ vanish, and the correction is $O(t^4/U^3)$.

## Lemma 1: sorting the hops

When an electron of spin $\sigma$ hops from $j$ to $i$, $D$ changes by $n_{i,-\sigma}-n_{j,-\sigma}$, which is $+1$, $0$ or $-1$. Hence $T=T_0+T_++T_-$, where the label gives the change. In particular

$$T_+=-t\sum_i\sum_{j}\sum_\sigma n_{i,-\sigma}\,c^\dagger_{i\sigma}c_{j\sigma}\,(1-n_{j,-\sigma}),\qquad T_-=T_+^\dagger,$$

with $j$ running over the neighbours of $i$. Then

$$[D,T_m]=mT_m.$$

*Proof.* Let $|d\rangle$ be a state with $D=d$. Then $DT_m|d\rangle=(d+m)T_m|d\rangle$ and $T_mD|d\rangle=d\,T_m|d\rangle$. The difference is $mT_m|d\rangle$. ∎

## Lemma 2: the Schrieffer-Wolff rotations

Let

$$S_1=\frac{T_+-T_-}{U},\qquad S_2=\frac{[T_+,T_0]+[T_-,T_0]}{U^2}.$$

Then

$$e^{S_2}e^{S_1}He^{-S_1}e^{-S_2}=UD+T_0+\frac1U[T_+,T_-]+O(t^3/U^2).$$

*Proof.* Since $T_+^\dagger=T_-$, $S_1$ is anti-Hermitian and $e^{S_1}$ is unitary. Lemma 1 gives $[T_+,D]=-T_+$ and $[T_-,D]=+T_-$, so

$$[S_1,UD]=-T_+-T_-.$$

Insert this in $e^{S_1}He^{-S_1}=H+[S_1,H]+\tfrac12[S_1,[S_1,H]]+\dots$ and collect orders.

- Order $t$: $T+[S_1,UD]=T_0$.
- Order $t^2/U$: $[S_1,T]+\tfrac12[S_1,[S_1,UD]]$. With $T=T_0+(T_++T_-)$ this equals
$$[S_1,T_0]+\left(1-\tfrac12\right)[S_1,T_++T_-].$$

The last commutator is

$$[S_1,T_++T_-]=\frac1U\left([T_+,T_-]-[T_-,T_+]\right)=\frac2U[T_+,T_-],$$

so the second-order part is $[S_1,T_0]+[T_+,T_-]/U$. Each further commutator with $S_1$ brings another factor $t/U$, and the rest is $O(t^3/U^2)$.

The term $[S_1,T_0]=(X_+-X_-)/U$, with $X_\pm=[T_\pm,T_0]$, still changes $D$ by $\pm1$. Because $X_+^\dagger=[T_0,T_-]=-X_-$, the operator $S_2=(X_++X_-)/U^2$ is anti-Hermitian. As $X_\pm$ changes $D$ by $\pm1$,

$$[S_2,UD]=\frac{-X_++X_-}{U}=-[S_1,T_0],$$

which cancels the unwanted term. The other new commutators, beginning with $[S_2,T_0]$, are $O(t^3/U^2)$. ∎

The couplings between blocks that survive are of order $t^3/U^2$ and act across a gap of about $U$. They shift the low levels by order $(t^3/U^2)^2/U=t^6/U^5$, which is negligible here.

Now project on $D=0$. There $PDP=0$, and $T_-P=0$ because there is no double occupancy to remove. Of the commutator $T_+T_--T_-T_+$ the second product survives:

$$H_{\rm eff}=PT_0P-\frac1U\,PT_-T_+P .$$

Since $T_\pm$ leave the space, $PT_0P=PTP$. The second term is negative: virtual hops lower the energy.

## Lemma 3: virtual hops act on singlets

Define, for neighbours $i,j$,

$$b^\dagger_{ij}=\frac{1}{\sqrt2}\left(c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}-c^\dagger_{i\downarrow}c^\dagger_{j\uparrow}\right)=b^\dagger_{ji},\qquad d^\dagger_i=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}.$$

Then

$$-\frac1U PT_-T_+P=-\frac{2t^2}{U}\sum_i\sum_{j,k}P\,b^\dagger_{ik}b_{ij}\,P,$$

with $j$ and $k$ running independently over the neighbours of $i$.

*Proof.* Acting on $P$, the factor $1-n_{j,-\sigma}$ in $T_+$ equals one, because the electron at $j$ is alone. Anticommutation gives

$$n_{i\downarrow}c^\dagger_{i\uparrow}=c^\dagger_{i\downarrow}c_{i\downarrow}c^\dagger_{i\uparrow}=-c^\dagger_{i\downarrow}c^\dagger_{i\uparrow}c_{i\downarrow}=d_i^\dagger c_{i\downarrow},$$
$$n_{i\uparrow}c^\dagger_{i\downarrow}=c^\dagger_{i\uparrow}c_{i\uparrow}c^\dagger_{i\downarrow}=-c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}c_{i\uparrow}=-d_i^\dagger c_{i\uparrow}.$$

Therefore

$$\sum_\sigma n_{i,-\sigma}c^\dagger_{i\sigma}c_{j\sigma}=d^\dagger_i\left(c_{i\downarrow}c_{j\uparrow}-c_{i\uparrow}c_{j\downarrow}\right)=\sqrt2\,d^\dagger_ib_{ij},$$

where the last step uses $b_{ij}=(c_{j\downarrow}c_{i\uparrow}-c_{j\uparrow}c_{i\downarrow})/\sqrt2$ and reorders each pair. So

$$T_+P=-\sqrt2\,t\sum_i\sum_jd_i^\dagger b_{ij}P,\qquad PT_-=-\sqrt2\,t\sum_{i'}\sum_kPb^\dagger_{i'k}d_{i'}.$$

In the product, the intermediate state has one doubly occupied site, $i$, so $d_{i'}$ gives zero unless $i'=i$. After $b_{ij}$ has acted, site $i$ is empty, and on an empty site $d_id_i^\dagger=1$. The prefactor is $(\sqrt2\,t)^2=2t^2$. ∎

## Proof of the theorem

Multiply out $b^\dagger_{ik}b_{ij}$. In each of the four products the creation operator of site $i$ is moved past two operators belonging to $k$ and $j$, which costs no sign:

$$\begin{aligned}
2b^\dagger_{ik}b_{ij}={}&c^\dagger_{k\downarrow}c_{j\downarrow}n_{i\uparrow}+c^\dagger_{k\uparrow}c_{j\uparrow}n_{i\downarrow}\\
&-c^\dagger_{k\downarrow}c_{j\uparrow}c^\dagger_{i\uparrow}c_{i\downarrow}-c^\dagger_{k\uparrow}c_{j\downarrow}c^\dagger_{i\downarrow}c_{i\uparrow}.
\end{aligned}$$

**Returning hops, $k=j$.** The expression becomes

$$b^\dagger_{ij}b_{ij}=\tfrac12\left(n_{i\uparrow}n_{j\downarrow}+n_{i\downarrow}n_{j\uparrow}\right)-\tfrac12\left(S_i^+S_j^-+S_i^-S_j^+\right).$$

In $n_in_j/4-S^z_iS^z_j$ the parallel products cancel and the antiparallel ones add to the first bracket with factor $\tfrac12$. The second bracket, multiplied by $\tfrac12$, is $S^x_iS^x_j+S^y_iS^y_j$, and it enters with a minus sign. Hence

$$b^\dagger_{ij}b_{ij}=\frac{n_in_j}{4}-\mathbf S_i\cdot\mathbf S_j .$$

The sum over $i$ and $j$ meets each bond twice, since either site can be the doubly occupied one. The result is $-(4t^2/U)\sum_{\langle ij\rangle}(n_in_j/4-\mathbf S_i\cdot\mathbf S_j)$, the exchange term with $J=4t^2/U$. The coupling is antiferromagnetic because the singlet alone gains from virtual hops.

**Onward hops, $k\ne j$.** The prefactor is $-(2t^2/U)\cdot\tfrac12=-t^2/U=-J/4$, and the four products are the sum over $\sigma$ in $H_3$. This proves the formula for $H_{\rm eff}$. ∎

In $H_3$ an electron from $j$ joins the one at $i$, and then one of the two leaves for an empty site $k$. In the first term the newcomer moves on; in the second the original occupant does. Together they move a singlet pair from $(i,j)$ to $(i,k)$. No doubly occupied site is transported.

## Half filling

**Proposition.** At $N=N_s$, $PTP=0$ and $PH_3P=0$, and the third-order term vanishes for real $t$, also on lattices with triangles.

*Proof.* Every site of a $D=0$ state is occupied once. Any single hop creates a double occupancy, so $PTP=0$. An onward hop needs an empty site $k\neq j$, and there is none.

For the third order, let the unitary map $C$ exchange $c_{i\sigma}$ and $c^\dagger_{i\sigma}$. Then $c^\dagger_{i\sigma}c_{j\sigma}\to c_{i\sigma}c^\dagger_{j\sigma}=-c^\dagger_{j\sigma}c_{i\sigma}$, and since $t$ is real, $T\to-T$. Further,

$$D\to\sum_i(1-n_{i\uparrow})(1-n_{i\downarrow})=D+N_s-N=D .$$

So each $T_m\to-T_m$, $P$ is unchanged, and the third-order term $K_3$, a sum of products of three $T_m$, obeys $K_3\to-K_3$.

On the spins, $S_i^+\to c_{i\uparrow}c^\dagger_{i\downarrow}=-S_i^-$ and $S^z_i\to-S^z_i$. This means $S^x_i\to-S^x_i$ and $S^y_i\to S^y_i$, a rotation by $\pi$ about the $y$ axis. In the half-filled $D=0$ space every operator is a polynomial in the spins, and $K_3$ is invariant under spin rotations because $T$, $D$ and $P$ are. So $K_3\to K_3$ as well, and $K_3=0$. ∎

What remains is the Heisenberg model $J\sum_{\langle ij\rangle}(\mathbf S_i\cdot\mathbf S_j-\tfrac14)$, with corrections of order $t^4/U^3$.

## Remarks on validity

**Dropping $H_3$.** The coefficients of $H_3$ and of the exchange term are of the same order, so a $t$-$J$ model without $H_3$ generally has errors of order $t^2/U$ when holes are present. Fully spin-polarized states are an exception: they contain no singlet pairs, so $H_3$ gives zero on them. Each term of $H_3$ needs a hole next to $i$, so at hole density $\delta$ its contribution per site is at most of order $\delta t^2/U$ for a fixed number of neighbours. Close to half filling it is therefore small compared with the exchange energy, provided that energy is of order $J$ per site. This comparison concerns the total energy only. The shift per hole stays of order $J$ however small $\delta$ is, so dropping $H_3$ still changes the energy of a single hole at order $t^2/U$.

**Observables.** An operator $A$ must be rotated with the same $S_1$ and $S_2$. For $A=D$, the leading result in the low-energy block is $\tfrac12P[S_1,[S_1,D]]P=PT_-T_+P/U^2$. The true low-energy states therefore contain some double occupancy, although $PDP=0$.

**Range.** The derivation orders terms by powers of $t/U$ and makes no claim that the series converges. It fails when hopping energies become comparable with $|U|$. For $U<0$ the algebra still holds, with $J<0$, but with two or more electrons $D=0$ is no longer the low-energy space, so $H_{\rm eff}$ does not describe the ground state. The orders of the errors were tested numerically on a four-site cluster containing triangles.

## Worked example

Take round model parameters $t=0.40$ eV and $U=8.00$ eV. Then $t^2/U=20$ meV and $J=80$ meV, or 928 K in temperature units. "Exact" below means exact for the Hubbard cluster.

**Two sites, two electrons.** By Lemma 3, $T_+b_{12}^\dagger|0\rangle=-\sqrt2\,t(d_1^\dagger+d_2^\dagger)|0\rangle$, which is $-2t$ times a normalized state of energy $U$. The singlet energy is the lower eigenvalue of

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E=\frac{U-\sqrt{U^2+16t^2}}2 .$$

The triplet has energy zero, so the gap is $-E=J(1-4t^2/U^2+\dots)$. The estimate $80\times(1-0.01)=79.2$ meV agrees with the exact 79.22 meV.

**Three-site chain, three electrons.** Here $H_{\rm eff}=J[\mathbf S_2\cdot(\mathbf S_1+\mathbf S_3)-\tfrac12]$. If the end spins form spin 1 and the total spin is $\tfrac12$, the product is $\tfrac12(\tfrac34-2-\tfrac34)=-1$. It is $0$ for end spin 0 and $\tfrac12$ for total spin $\tfrac32$. The ground energy is $-3J/2=-120$ meV; the exact value is $-118.8$ meV.

**The same chain with one hole.** Let $|ij\rangle=b^\dagger_{ij}|0\rangle$ and $|e\rangle=(|12\rangle+|23\rangle)/\sqrt2$. Hopping gives $T_0|13\rangle=-t(|12\rangle+|23\rangle)=-\sqrt2\,t|e\rangle$. The exchange term gives $-4t^2/U$ on $|12\rangle$ and on $|23\rangle$, and $H_3$ connects these two states with amplitude $-2t^2/U$. On $|e\rangle$ they add to $-6t^2/U$, so in the basis $|13\rangle,|e\rangle$

$$H_{\rm eff}=\begin{pmatrix}0&-\sqrt2\,t\\-\sqrt2\,t&-6t^2/U\end{pmatrix},\qquad E=-\frac{3t^2}U-\sqrt{2t^2+\frac{9t^4}{U^2}} .$$

Numerically $E=-60-\sqrt{565.69^2+60^2}=-628.9$ meV. Without $H_3$ the corner element is $-4t^2/U$, and $E=-40-\sqrt{565.69^2+40^2}=-607.1$ meV.

In the triplet with both spins up the electrons never meet on a site. They fill the two lowest of the chain levels $-\sqrt2\,t,\,0,\,\sqrt2\,t$, with total energy $-\sqrt2\,t=-565.7$ meV. To leading order the triplet lies $3t^2/U$ above the singlet, and one third of this comes from $H_3$. The splittings in meV are:

| $U$ (eV) | exact | full $H_{\rm eff}$ | without $H_3$ |
|---|---|---|---|
| 4 | 111.9 | 132.6 | 85.6 |
| 8 | 58.4 | 63.2 | 41.4 |
| 16 | 29.7 | 30.8 | 20.4 |

The full $H_{\rm eff}$ overestimates the splitting, and the reason can be derived. From Lemma 3, $T_+|e\rangle=-t(d_1^\dagger+2d_2^\dagger+d_3^\dagger)|0\rangle$, whose squared norm is $6t^2$. With two electrons, no hop connects doubly occupied states to each other. Eliminating them from the eigenvalue equation replaces the corner element $-6t^2/U$ by $-6t^2/(U-E)$, with no approximation. Since $E<0$, the true denominator exceeds $U$ by $|E|\approx\sqrt2\,t$, and the energy gain is smaller. This is a correction of relative order $t/U$, the $t^3/U^2$ term that the theorem leaves out.

## Table of computed values

```
largest operator-identity error (t = 1): 8.9e-16
four-site cluster with triangles, errors ~ U^-p:
  D-changing block after first rotation: p = 1.01
  D-changing block after both rotations: p = 1.99
  D=0 block minus H_eff, one hole: p = 2.00
  levels, half filling: p = 3.00
  levels, one hole, full H_eff: p = 2.01
  levels, one hole, H_3 dropped: p = 0.99
t = 0.40 eV, U = 8.00 eV, t/U = 0.050
J = 4t^2/U = 80.00 meV = 928 K
two sites: exact singlet-triplet gap = 79.22 meV
three-site chain, three electrons, ground energy:
  exact = -118.82 meV, -3J/2 = -120.00 meV
three-site chain, two electrons (one hole), energies in meV:
 U = 4 eV: triplet = -565.69, 3t^2/U = 120.00, 2t^2/U = 80.00
  singlet: exact = -677.54, full H_eff = -698.27, no H_3 = -651.31
  triplet - singlet: exact = 111.85, full H_eff = 132.59, no H_3 = 85.63
 U = 8 eV: triplet = -565.69, 3t^2/U = 60.00, 2t^2/U = 40.00
  singlet: exact = -624.08, full H_eff = -628.86, no H_3 = -607.10
  triplet - singlet: exact = 58.39, full H_eff = 63.17, no H_3 = 41.41
 U = 16 eV: triplet = -565.69, 3t^2/U = 30.00, 2t^2/U = 20.00
  singlet: exact = -595.35, full H_eff = -596.48, no H_3 = -586.04
  triplet - singlet: exact = 29.66, full H_eff = 30.79, no H_3 = 20.35
```
